# Why ion ripples and alternating light bands form in electronegative RF plasmas: a program that tests the result

```python
"""
Result under test: in an electronegative RF plasma without recombination, a
standing ripple of the ion density grows when the ion-ion plasma frequency is
sufficiently above the drive frequency and
  ponderomotive + heating feedback > ion pressure   (energies per ion pair).
Recombination, left out of this condition, damps ripples of every length and
raises the threshold, so the condition is not sufficient for long ripples.
The field ripple is E1/E0 = R*delta, where delta is the relative density ripple.
Cycle-averaged formulas are compared with Floquet multipliers of the linearized
moment equations. Ion heating is checked by Monte Carlo collisions, and the
electron bunching formula by a time-dependent density and energy calculation.
Symbols: E0 field amplitude, k ripple wavenumber, nu ion momentum-loss rate,
n_neg negative-ion density, n_e electron density, Te electron temperature (V).
SI units inside; engineering units in the printed output.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

e, eps0, kB, amu = sc.e, sc.epsilon_0, sc.k, sc.atomic_mass
pressure_torr, gas_temperature = 0.5, 300.0
gas_density = pressure_torr * sc.torr / (kB * gas_temperature)
Tg = kB * gas_temperature
gas_mass = 88 * amu
mass = np.array([70.0, 20.0]) * amu              # positive, negative ion
rate_coefficient = np.array([4e-16, 9e-16])      # momentum transfer, m^3/s
nu = rate_coefficient * gas_density
relax = 2 * mass / (mass + gas_mass) * nu        # ion energy relaxation rate
sign = np.array([1.0, -1.0])
reduced_mass = mass[0] * mass[1] / mass.sum()
Te = 4.0
nu_e = 2.5e-13 * gas_density
mobility_e = e / (sc.m_e * nu_e)
freq, field, n_ion, n_el = 8e6, 4000.0, 4e16, 2e14
omega = 2 * np.pi * freq
n_res = eps0 * reduced_mass * omega**2 / e**2


def field_response(n, k, f, ne):
    w = 2 * np.pi * f
    ion_part = np.sum(e**2 * n / (eps0 * mass) / (w * (w + 1j * nu)))
    screening = e * ne / (eps0 * k**2 * Te)
    return ion_part / (1 + screening - ion_part)


def slow_terms(E0, n, k, f, ne):
    """Ponderomotive, heating and pressure terms, plus ion temperatures."""
    w = 2 * np.pi * f
    R = field_response(n, k, f, ne)
    v2 = (e * E0 / mass)**2 / (w**2 + nu**2)
    heated = gas_mass * v2 / 6
    T = Tg + heated
    conduction = 5 * T * k**2 / (3 * mass * nu)
    pond = -np.sum(mass * v2 / 2 * (R.real - nu / w * R.imag))
    heat = -np.sum(2 * heated * R.real / (1 + conduction / relax))
    return pond, heat, T.sum(), T, heated, conduction, R


def slow_net(*args):
    pond, heat, press = slow_terms(*args)[:3]
    return pond + heat - press


def slow_growth(E0, n, k, f, ne):
    pond, _, press, T, heated, cond, R = slow_terms(E0, n, k, f, ne)
    friction = np.sum(mass * nu)

    def balance(g):
        temp = np.sum((2 * heated * relax * R.real + 2 * T * g / 3)
                      / (g + relax + cond))
        return k**2 * (pond - press - temp) - g * (g * mass.sum() + friction)
    return brentq(balance, 0.0, 1e8)


def multiplier(E0, n_neg, k, f, ne, feedback=1.0, conductivity=1.0, steps=400):
    """Largest Floquet multiplier of the un-averaged linear equations."""
    w = 2 * np.pi * f
    dt = 1 / (f * steps)
    t = (np.arange(steps) + 0.5) * dt
    A = np.zeros((steps, 7, 7), complex)
    charge = np.zeros(7)                          # number density of charge
    charge[0], charge[3], charge[6] = n_neg + ne, -n_neg, -ne
    for s in range(2):
        d, v, h = 3 * s, 3 * s + 1, 3 * s + 2    # density, velocity, T/m
        amp = sign[s] * e * E0 / (mass[s] * (nu[s] - 1j * w))
        v0 = (amp * np.exp(-1j * w * t)).real
        ripple = (amp**2 * relax[s] / (relax[s] - 2j * w)
                  * np.exp(-2j * w * t)).real
        T = Tg + gas_mass / 6 * (abs(amp)**2 + ripple)
        c2 = T / mass[s]
        for j in (d, v, h):
            A[:, j, j] -= 1j * k * v0
        A[:, d, v] -= 1j * k
        A[:, v, v] -= nu[s]
        A[:, v, d] -= 1j * k * c2
        A[:, v, h] -= 1j * k
        A[:, v, :] += sign[s] * e**2 * charge / (mass[s] * 1j * k * eps0)
        A[:, h, v] -= 2j * k * c2 / 3
        A[:, h, v] += (feedback * relax[s] * 2 * gas_mass
                       / (3 * mass[s]) * v0)
        A[:, h, h] -= relax[s] + conductivity * 5 * c2 * k**2 / (3 * nu[s])
    A[:, 6, :] += mobility_e * e / eps0 * charge
    A[:, 6, 6] += (1j * k * mobility_e * E0 * np.cos(w * t)
                   - k**2 * mobility_e * Te)
    eye = np.eye(7)
    step = np.linalg.solve(eye - A * dt / 2, eye + A * dt / 2)
    total = np.eye(7, dtype=complex)
    for one in step:
        total = one @ total
    values = np.linalg.eigvals(total)
    return values[np.argmax(abs(values))]


def growth(E0, n, k, f, ne, **options):
    return np.log(abs(multiplier(E0, n, k, f, ne, **options))) * f


def monte_carlo_temperature(E0, particles=30000, per_cycle=100):
    """Negative ions, isotropic centre-of-mass scattering, constant rate."""
    rng = np.random.default_rng(4)
    m = mass[1]
    total_mass = m + gas_mass
    dt = 1 / (freq * per_cycle)
    probability = 1 - np.exp(-nu[1] * total_mass / gas_mass * dt)
    vel = rng.normal(size=(particles, 3)) * np.sqrt(Tg / m)
    samples = []
    for i in range(20 * per_cycle):
        kick = -e * E0 / m * np.cos(omega * (i + 0.5) * dt) * dt / 2
        vel[:, 0] += kick
        hit = np.flatnonzero(rng.random(particles) < probability)
        gas = rng.normal(size=(hit.size, 3)) * np.sqrt(Tg / gas_mass)
        old = vel[hit]
        speed = np.linalg.norm(old - gas, axis=1)
        direction = rng.normal(size=(hit.size, 3))
        direction /= np.linalg.norm(direction, axis=1)[:, None]
        vel[hit] = (m * old + gas_mass * gas
                    + gas_mass * speed[:, None] * direction) / total_mass
        vel[:, 0] += kick
        if i >= 14 * per_cycle and i % 5 == 0:
            samples.append(m * vel.var(axis=0))
    T = np.mean(samples, axis=0)
    return T.mean(), T[0]


def emission(k, delta, threshold, steps=800, cycles=5):
    """Linear electron density and pressure response to the field ripple."""
    R = field_response(n_ion, k, freq, n_el)
    loss = mobility_e * field**2 / (3 * Te)
    dt = 1 / (freq * steps)
    mu = mobility_e
    y = np.zeros(2, complex)
    rows = []
    for i in range(cycles * steps):
        phase = np.exp(-1j * omega * (i + 0.5) * dt)
        E = field * phase.real
        E1 = delta * field * (R * phase).real
        T = Te * (1 + (loss / (loss - 2j * omega) * phase**2).real)
        flux = np.array([E, 1j * k])             # flux ripple / (-mu)
        temp = np.array([-T, 1.0])               # temperature ripple
        heat_flux = 2.5 * (-mu * T * flux - mu * (E + 1j * k * T) * temp)
        A = np.array([1j * k * mu * flux,
                      2 / 3 * (-1j * k * heat_flux + mu * E * flux)])
        A[1, 1] -= loss
        source = np.array([1j * k * mu * E1,
                           2 / 3 * (2.5j * k * mu * T * E1 + 2 * mu * E * E1)])
        new = np.linalg.solve(np.eye(2) - A * dt / 2,
                              y + A @ y * dt / 2 + source * dt)
        mid = (y + new) / 2
        y = new
        if i >= (cycles - 1) * steps:
            T1 = mid[1] - T * mid[0]
            light = np.exp(-threshold / T)
            contrast = mid[0] + threshold * T1 / T**2
            rows.append([light, contrast, mid[0], -E1 / (E + 1j * k * T)])
    return np.array(rows), loss


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Ion heating law against individual collisions
k2 = 2 * np.pi / 2e-3
pond, heat, press, T_ion, heated, cond, R = slow_terms(
    field, n_ion, k2, freq, n_el)
T_mc, T_parallel = monte_carlo_temperature(field)
assert abs((T_mc - Tg) / heated[1] - 1) < 0.06

# Threshold field: long ripple, negligible electron density
k5 = 2 * np.pi / 5e-3
thresholds = []
for ratio in (1.2, 1.8, 5.0):
    args = (ratio * n_res, k5, freq, 1e8)
    formula = brentq(lambda E: slow_net(E, *args), 500, 20000)
    direct = brentq(lambda E: growth(E, *args), 500, 20000, xtol=0.1)
    assert abs(formula / direct - 1) < 0.01
    thresholds.append((ratio, formula, direct))

# Onset density and growth with the electrons of the example
onset_formula = brentq(lambda n: slow_net(field, n, k2, freq, n_el),
                       1.5e16, n_ion)
onset_direct = brentq(lambda n: growth(field, n, k2, freq, n_el),
                      1.5e16, n_ion, xtol=1e10)
assert abs(onset_formula / onset_direct - 1) < 0.05
rate_formula = slow_growth(field, n_ion, k2, freq, n_el)
top = multiplier(field, n_ion, k2, freq, n_el)
rate_direct = np.log(abs(top)) * freq
assert rate_direct > 0 and abs(rate_formula / rate_direct - 1) < 0.10
assert top.real > 0 and abs(top.imag) < 1e-5 * abs(top)   # pattern stands still
finer = growth(field, n_ion, k2, freq, n_el, steps=800)
assert abs(finer / rate_direct - 1) < 0.01

# Causes: each change below must remove the instability
no_heating = growth(field, n_ion, k2, freq, n_el, feedback=0.0)
assert no_heating < 0
test_lengths = np.array([0.6, 0.8, 1.0, 1.5, 2.0, 3.0, 4.0]) * 1e-3
below = [growth(field, 0.7 * n_res, 2 * np.pi / L, freq, n_el)
         for L in test_lengths]
higher = [growth(field, n_ion, 2 * np.pi / L, 13.56e6, n_el)
          for L in test_lengths]
assert max(below) < 0 and max(higher) < 0

# Fastest linear wavelength
lengths = np.geomspace(0.25e-3, 6e-3, 65)
rates = np.array([growth(field, n_ion, 2 * np.pi / L, freq, n_el)
                  for L in lengths])
best = int(np.argmax(rates))
assert 0 < best < len(lengths) - 1 and rates[0] < 0
k_best = 2 * np.pi / lengths[best]
double_conduction = growth(field, n_ion, k2, freq, n_el, conductivity=2.0)

# Light pattern from the linear response, scaled to a 20% ion ripple
delta, excitation = 0.2, 14.0
rows, energy_loss = emission(k2, delta, excitation)
light, contrast = rows[:, 0].real, rows[:, 1]
bunch_error = np.max(abs(rows[:, 2] - rows[:, 3])) / np.max(abs(rows[:, 2]))
assert bunch_error < 0.25
half = len(light) // 2
first = int(np.argmax(light[:half]))
second = first + half
position = [-np.angle(contrast[i]) / (2 * np.pi) for i in (first, second)]
shift = abs((position[0] - position[1] + 0.5) % 1 - 0.5)
average_contrast = abs(np.sum(light * contrast) / np.sum(light))
assert position[0] * position[1] < 0 and shift > 0.25
assert average_contrast < 0.5 * abs(contrast[first])

# Sizes of neglected effects
excursion = e * field / (mass[1] * omega * np.hypot(omega, nu[1]))
free_path = np.sqrt(T_ion[1] / mass[1]) / nu[1]
T_mean = T_ion.mean()
closest = e**2 / (4 * np.pi * eps0 * T_mean)
debye_ion = np.sqrt(eps0 * T_mean / (2 * e**2 * n_ion))
coulomb = (4 * np.sqrt(2 * np.pi) / 3 * n_ion * closest**2
           * np.sqrt(T_mean / reduced_mass) * np.log(debye_ion / closest))
recombination = 1e-13 * n_ion

print("INPUTS: 0.5 Torr class model, all material rates rough")
show("Pressure", pressure_torr, "Torr")
show("Gas temperature", gas_temperature, "K")
show("Drive frequency", freq / 1e6, "MHz")
show("Field amplitude", field / 100, "V/cm")
show("Reduced field amplitude", field / gas_density / 1e-21, "Td")
show("Negative-ion density", n_ion / 1e6, "cm^-3")
show("Electron density", n_el / 1e6, "cm^-3")
print(f"Ion masses +,-; gas mass: {mass[0]/amu:.0f}, {mass[1]/amu:.0f}; "
      f"{gas_mass/amu:.0f} u")
print(f"Ion momentum-loss rates +,-: {nu[0]:.3e}, {nu[1]:.3e} s^-1")
show("Electron temperature", Te, "eV")
show("Electron mobility", mobility_e * 1e4, "cm^2/(V s)")
print("RESONANCE AND FORCES, 2 mm ripple")
show("Density where ion-ion frequency equals drive", n_res / 1e6, "cm^-3")
show("Ion-ion plasma frequency", freq * np.sqrt(n_ion / n_res) / 1e6, "MHz")
print(f"Field response R: {R.real:.3f} {R.imag:+.3f}i")
print(f"Ion temperatures +,-: {T_ion[0]/e:.4f}, {T_ion[1]/e:.4f} eV")
show("Negative-ion temperature, Monte Carlo", T_mc / e, "eV")
show("Ponderomotive term", pond / e, "eV")
show("Heating-feedback term", heat / e, "eV")
show("Opposing ion-pressure term", press / e, "eV")
for ratio, formula, direct in thresholds:
    print(f"Threshold at n/n_res={ratio:.1f}, 5 mm, no electrons: "
          f"formula {formula/100:.2f}, Floquet {direct/100:.2f} V/cm")
print(f"Onset density: formula {onset_formula/1e6:.3e}, "
      f"Floquet {onset_direct/1e6:.3e} cm^-3")
print(f"Growth rate: formula {rate_formula:.3e}, "
      f"Floquet {rate_direct:.3e} s^-1")
show("Growth time", 1e6 / rate_direct, "us")
show("Growth rate without heating feedback", no_heating, "s^-1")
show("Largest rate at 0.7 n_res, tested wavelengths", max(below), "s^-1")
show("Largest rate at 13.56 MHz, tested wavelengths", max(higher), "s^-1")
show("Fastest linear wavelength", lengths[best] * 1e3, "mm", 3)
show("Fastest growth rate", rates[best], "s^-1")
print("LIGHT, 2 mm ripple")
show("Ion density ripple amplitude", delta)
show("Excitation threshold", excitation, "eV")
show("Relative field ripple", abs(R) * delta)
show("Light ripple at brightest instant", abs(contrast[first]))
print(f"Band position from ion crest, two half cycles: "
      f"{position[0]:+.3f}, {position[1]:+.3f} wavelengths")
show("Band shift between half cycles", shift, "wavelengths")
show("Cycle-averaged light ripple", average_contrast)
show("Largest error of bunching formula / peak", bunch_error)
print("NEGLECTED EFFECTS AND LIMITS")
show("Parallel / mean ion temperature", T_parallel / T_mc)
show("Electron Debye length", np.sqrt(eps0 * Te / (e * n_el)) * 1e3, "mm")
show("Negative-ion excursion amplitude", excursion * 1e6, "um")
print(f"k times ion free path, 2 mm and fastest: "
      f"{k2*free_path:.3f}, {k_best*free_path:.3f}")
show("Coulomb / gas collision rate, negative ion", coulomb / nu[1])
show("Mean-density recombination (half the ripple damping) / growth rate, 2 mm", recombination / rate_direct)
show("2 mm growth rate, doubled heat conduction", double_conduction, "s^-1")
show("Electron energy-loss rate / angular drive", energy_loss / omega)
print("every check passed")
```

Printed output:

```
INPUTS: 0.5 Torr class model, all material rates rough
Pressure: 0.5 Torr
Gas temperature: 300 K
Drive frequency: 8 MHz
Field amplitude: 40 V/cm
Reduced field amplitude: 248.5 Td
Negative-ion density: 4e+10 cm^-3
Electron density: 2e+08 cm^-3
Ion masses +,-; gas mass: 70, 20; 88 u
Ion momentum-loss rates +,-: 6.438e+06, 1.448e+07 s^-1
Electron temperature: 4 eV
Electron mobility: 4.371e+05 cm^2/(V s)
RESONANCE AND FORCES, 2 mm ripple
Density where ion-ion frequency equals drive: 2.251e+10 cm^-3
Ion-ion plasma frequency: 10.66 MHz
Field response R: -2.245 -0.907i
Ion temperatures +,-: 0.0277, 0.0465 eV
Negative-ion temperature, Monte Carlo: 0.04691 eV
Ponderomotive term: 0.03711 eV
Heating-feedback term: 0.09659 eV
Opposing ion-pressure term: 0.07419 eV
Threshold at n/n_res=1.2, 5 mm, no electrons: formula 27.49, Floquet 27.49 V/cm
Threshold at n/n_res=1.8, 5 mm, no electrons: formula 28.16, Floquet 28.17 V/cm
Threshold at n/n_res=5.0, 5 mm, no electrons: formula 38.52, Floquet 38.52 V/cm
Onset density: formula 2.712e+10, Floquet 2.702e+10 cm^-3
Growth rate: formula 7.349e+04, Floquet 7.110e+04 s^-1
Growth time: 14.07 us
Growth rate without heating feedback: -4.78e+04 s^-1
Largest rate at 0.7 n_res, tested wavelengths: -4.299e+04 s^-1
Largest rate at 13.56 MHz, tested wavelengths: -2.559e+04 s^-1
Fastest linear wavelength: 0.642 mm
Fastest growth rate: 2.477e+05 s^-1
LIGHT, 2 mm ripple
Ion density ripple amplitude: 0.2
Excitation threshold: 14 eV
Relative field ripple: 0.4842
Light ripple at brightest instant: 0.09741
Band position from ion crest, two half cycles: +0.237, -0.237 wavelengths
Band shift between half cycles: 0.475 wavelengths
Cycle-averaged light ripple: 0.003518
Largest error of bunching formula / peak: 0.1858
NEGLECTED EFFECTS AND LIMITS
Parallel / mean ion temperature: 1.138
Electron Debye length: 1.051 mm
Negative-ion excursion amplitude: 7.339 um
k times ion free path, 2 mm and fastest: 0.103, 0.320
Coulomb / gas collision rate, negative ion: 0.03249
Mean-density recombination (half the ripple damping) / growth rate, 2 mm: 0.05626
2 mm growth rate, doubled heat conduction: 6.646e+04 s^-1
Electron energy-loss rate / angular drive: 1.16
every check passed
```
